**Scattering length for a van der Waals tail: numerical tests**

The program tests a = ā[1 − tan(Φ − π/8)] with ā = 2π/Γ(1/4)² · (2μC6/ħ²)^(1/4). Here μ is the reduced mass, −C6/r⁶ is the long-range potential, and Φ is the zero-energy WKB phase from the inner turning point to infinity. It asserts that the Bessel functions solve the tail equation and that the hard-wall Bessel result agrees with Numerov integration. For complete 12-6 potentials it asserts that the phase error halves when Φ doubles, and that the node counts follow the bound-state formula away from the poles. An ensemble of 2000 potentials checks the median ā, the 3/4 probability of a positive a, and the dependence of truncated means on the cutoffs. In the worked model, singlet and triplet curves share ā = 66.05 a0, but Numerov integration gives a = 89.15 a0 and −270.66 a0. The formula gives 89.13 a0 and −271.82 a0, and a separate integration in r confirms the triplet value.

## Numerical verification

```python
"""
Result under test: zero-energy s-wave scattering length for a -C6/r^6 tail,
    a = abar * (1 - tan(Phi - pi/8)),
    abar = 2*pi/Gamma(1/4)**2 * beta,  beta = (2*mu*C6/hbar**2)**(1/4).
Phi is the zero-energy WKB phase from the inner turning point r0 to infinity.
mu is the reduced mass; a is defined by u(r) ~ r - a at large r.
The full test potential is V = C6*r0**6/r**12 - C6/r**6.
Reduced calculations use beta = 1, t = 1/r and w(t) = t*u(1/t), so that
    w'' = (g*t**8 - t**2)*w,  g = r0**6,  a = -w'(0)/w(0).
A hard wall is represented by g = 0 and w = 0 at t = 1/R.
"""
import math
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.special import gamma, jv

ABAR = 2 * math.pi / gamma(0.25)**2       # in units of beta


def numerov(g, t_start, step=1.0e-3):
    """Return scattering lengths in beta and zero-energy node counts."""
    g = np.atleast_1d(np.asarray(g, dtype=float))
    n = math.ceil(t_start / step)
    h = t_start / n
    h2 = h * h
    w = np.ones_like(g)
    y_old = np.zeros_like(g)
    t = t_start - h
    f = g * t**8 - t**2
    y = (1 - h2 * f / 12) * w
    nodes = np.zeros(g.size, dtype=int)
    before_zero = at_zero = None
    for i in range(2, n + 2):
        y_new = 2 * y - y_old + h2 * f * w
        t = (n - i) * h
        f = g * t**8 - t**2
        w_new = y_new / (1 - h2 * f / 12)
        if i <= n:
            nodes += (w_new * w < 0)
        if i == n:
            before_zero, at_zero = w, w_new
        y_old, y, w = y, y_new, w_new
    slope = (before_zero - w) / (2 * h)
    return -slope / at_zero, nodes


def wrap(angle):
    """Difference of angles modulo pi, in [-pi/2, pi/2)."""
    return (angle + math.pi / 2) % math.pi - math.pi / 2


# WKB phase by quadrature: Phi = phase_factor * (beta/r0)**2.
phase_factor = quad(lambda s: s * math.sqrt(max(0.0, 1 - s**6)), 0, 1)[0]

# The two Bessel functions must solve the original radial equation.
mp.mp.dps = 35
bessel_residual = 0.0
for order in (mp.mpf(1) / 4, -mp.mpf(1) / 4):
    radial = lambda r, nu=order: mp.sqrt(r) * mp.besselj(nu, 1 / (2*r*r))
    for radius in (mp.mpf('0.6'), mp.mpf('1.3')):
        value = radial(radius)
        residual = mp.diff(radial, radius, 2) + value / radius**6
        bessel_residual = max(bessel_residual, float(abs(residual)))
assert bessel_residual < 1e-9

# Hard wall: exact Bessel result and its semiclassical limit.
wall_x = 50.3
wall_a = numerov(0.0, math.sqrt(2 * wall_x))[0][0]
wall_bessel = math.sqrt(2) * ABAR * jv(-0.25, wall_x) / jv(0.25, wall_x)
assert abs(wall_a - wall_bessel) < 1e-5 * max(1, abs(wall_bessel))
wall_error = wrap(math.atan(1 - wall_a / ABAR) - wall_x + 3*math.pi/8)
assert abs(wall_error) < 0.004

# Soft wall: the phase error must fall inversely with Phi.
test_phases = np.array([60.0, 120.0, 240.0])
phase_errors = []
for phi in test_phases:
    strength = phi / phase_factor
    a_value = numerov(strength**-3, 1.2 * math.sqrt(strength))[0][0]
    error = wrap(math.atan(1 - a_value / ABAR) - phi + math.pi / 8)
    phase_errors.append(error)
phase_errors = np.array(phase_errors)
assert np.all(np.abs(phase_errors) < 0.1 / test_phases)
ratios = phase_errors[:-1] / phase_errors[1:]
assert np.all(np.abs(ratios - 2) < 0.1)

# Ensemble: solve the full problem across one period of Phi.
samples = 2000
ensemble_phi = 90 + math.pi * (np.arange(samples) + 0.5) / samples
strengths = ensemble_phi / phase_factor
ensemble_a, ensemble_nodes = numerov(
    strengths**-3, 1.2 * math.sqrt(strengths.max()))
scaled = ensemble_a / ABAR
median = np.median(scaled)
positive = np.mean(scaled > 0)
assert abs(median - 1) < 0.01
assert abs(positive - 0.75) < 0.003
symmetric = scaled[np.abs(scaled - 1) < 10]
asymmetric = scaled[(scaled > -9) & (scaled < 21)]
symmetric_mean = symmetric.mean()
asymmetric_mean = asymmetric.mean()
window_probability = (math.atan(10) + math.atan(20)) / math.pi
cauchy_mean = 1 + math.log(401 / 101) / (2*math.pi*window_probability)
assert abs(symmetric_mean - 1) < 0.03
assert abs(asymmetric_mean - cauchy_mean) < 0.03
level_number = ensemble_phi / math.pi - 5 / 8
away_from_pole = np.abs(level_number - np.round(level_number)) > 0.002
predicted_nodes = np.floor(level_number).astype(int) + 1
assert np.all(ensemble_nodes[away_from_pole]
              == predicted_nodes[away_from_pole])

# Worked model: two spin curves with the same C6.
mu_u = 50.0
c6 = 2000.0
mass_ratio = const.atomic_mass / const.m_e
bohr_nm = const.physical_constants['Bohr radius'][0] * 1e9
beta = (2 * mu_u * mass_ratio * c6)**0.25
abar = ABAR * beta
print(f"Reduced mass: {mu_u:.1f} u = {mu_u*mass_ratio:.3f} m_e")
print(f"C6: {c6:.1f} Eh a0^6")
print(f"Gamma(1/4): {gamma(0.25):.8f}")
print(f"abar/beta: {ABAR:.8f}")
print(f"beta: {beta:.4f} a0")
print(f"abar: {abar:.4f} a0 = {abar*bohr_nm:.5f} nm")
print(f"Phase factor Phi*(r0/beta)^2: {phase_factor:.8f}")

for name, r0 in (("Singlet", 6.0), ("Triplet", 9.0)):
    strength = (beta / r0)**2
    phi = phase_factor * strength
    theta = phi - math.pi / 8
    predicted = abar * (1 - math.tan(theta))
    computed, nodes = numerov((r0/beta)**6, 1.2 * beta / r0)
    numerical = computed[0] * beta
    error = wrap(math.atan(1 - numerical / abar) - theta)
    bound = math.floor(phi / math.pi - 5 / 8) + 1
    assert abs(error) < 0.002
    assert nodes[0] == bound
    delta = 1e-5
    finite_slope = (math.tan(theta-delta)-math.tan(theta+delta))/(2*delta)
    slope = -abar / math.cos(theta)**2
    assert abs(abar * finite_slope / slope - 1) < 1e-6
    print(f"{name} zero crossing r0: {r0:.1f} a0")
    print(f"{name} well depth: {c6/(4*r0**6):.7f} Eh")
    print(f"{name} Phi: {phi:.5f} rad; Phi/pi: {phi/math.pi:.5f}")
    print(f"{name} tan(Phi-pi/8): {math.tan(theta):.5f}")
    print(f"{name} a, formula: {predicted:.3f} a0 = "
          f"{predicted*bohr_nm:.4f} nm")
    print(f"{name} a, Numerov: {numerical:.3f} a0 = "
          f"{numerical*bohr_nm:.4f} nm")
    print(f"{name} phase error: {error:.6f} rad")
    print(f"{name} da/dPhi: {slope:.3f} a0/rad")
    print(f"{name} bound s states: {nodes[0]}")

# Direct integration in r checks the inverted-coordinate calculation.
core = 9.0 / beta
start = core / 1.2
kappa = math.sqrt(core**6 / start**12 - 1 / start**6)


def radial_rhs(r, state):
    return [state[1], (core**6 / r**12 - 1 / r**6) * state[0]]


solution = solve_ivp(radial_rhs, (start, 100.0), [1.0, kappa],
                     method='DOP853', rtol=1e-10, atol=1e-12)
assert solution.success
direct_a = beta * (100.0 - solution.y[0, -1] / solution.y[1, -1])
assert abs(direct_a - numerical) < 1e-4 * abs(numerical)
print(f"Triplet a, direct r integration: {direct_a:.3f} a0")

match_r = 20.0
match_x = beta**2 / (2 * match_r**2)
print(f"Triplet matching radius: {match_r:.1f} a0; x: {match_x:.4f}")
print(f"WKB parameter there: {3/(2*match_x):.5f}")
print(f"Repulsion/attraction there: {(9.0/match_r)**6:.5f}")
print(f"Hard-wall x0: {wall_x:.2f}")
print(f"Hard-wall a/beta, Numerov: {wall_a:.7f}")
print(f"Hard-wall a/beta, Bessel: {wall_bessel:.7f}")
print(f"Hard-wall WKB phase error: {wall_error:.6f} rad")
for phi, error in zip(test_phases, phase_errors):
    print(f"Soft-wall Phi: {phi:.1f} rad; phase error: {error:.7f} rad")
print(f"Ensemble size: {samples}; Phi from 90 to 90+pi rad")
print(f"Ensemble median a/abar: {median:.5f}")
print(f"Ensemble fraction with a > 0: {positive:.5f}")
print(f"Mean a/abar, window -9 to 11: {symmetric_mean:.5f}")
print(f"Mean a/abar, window -9 to 21: {asymmetric_mean:.5f}")
print(f"Cauchy mean, window -9 to 21: {cauchy_mean:.5f}")
print("no test failed")
```

Printed output:

```
Reduced mass: 50.0 u = 91144.424 m_e
C6: 2000.0 Eh a0^6
Gamma(1/4): 3.62560991
abar/beta: 0.47798880
beta: 138.1807 a0
abar: 66.0488 a0 = 3.49515 nm
Phase factor Phi*(r0/beta)^2: 0.42065463
Singlet zero crossing r0: 6.0 a0
Singlet well depth: 0.0107167 Eh
Singlet Phi: 223.10958 rad; Phi/pi: 71.01799
Singlet tan(Phi-pi/8): -0.34946
Singlet a, formula: 89.130 a0 = 4.7166 nm
Singlet a, Numerov: 89.152 a0 = 4.7177 nm
Singlet phase error: -0.000288 rad
Singlet da/dPhi: -74.115 a0/rad
Singlet bound s states: 71
Triplet zero crossing r0: 9.0 a0
Triplet well depth: 0.0009408 Eh
Triplet Phi: 99.15981 rad; Phi/pi: 31.56355
Triplet tan(Phi-pi/8): 5.11540
Triplet a, formula: -271.818 a0 = -14.3840 nm
Triplet a, Numerov: -270.659 a0 = -14.3226 nm
Triplet phase error: -0.000648 rad
Triplet da/dPhi: -1794.373 a0/rad
Triplet bound s states: 31
Triplet a, direct r integration: -270.659 a0
Triplet matching radius: 20.0 a0; x: 23.8674
WKB parameter there: 0.06285
Repulsion/attraction there: 0.00830
Hard-wall x0: 50.30
Hard-wall a/beta, Numerov: 1.5331313
Hard-wall a/beta, Bessel: 1.5331313
Hard-wall WKB phase error: -0.001863 rad
Soft-wall Phi: 60.0 rad; phase error: -0.0010717 rad
Soft-wall Phi: 120.0 rad; phase error: -0.0005355 rad
Soft-wall Phi: 240.0 rad; phase error: -0.0002677 rad
Ensemble size: 2000; Phi from 90 to 90+pi rad
Ensemble median a/abar: 0.99948
Ensemble fraction with a > 0: 0.75000
Mean a/abar, window -9 to 11: 1.00179
Mean a/abar, window -9 to 21: 1.23650
Cauchy mean, window -9 to 21: 1.23042
no test failed
```
